# Linear average growth of a periodically cracking fluoride: limits and scaling

## Premises and central result

A protective fluoride of thickness $x$ grows on a flat metal wall at constant temperature and constant fluorine activity. Its parabolic constant $k$ is defined by

$$x^2=2kt,\qquad \frac{dx}{dt}=\frac{k}{x}.$$

When $x$ reaches $x_c$, the layer cracks through and loses all protection. The cracked fluoride stays permeable, and a new protective layer starts from zero thickness beneath it. The cumulative thickness $X$ counts all fluoride formed, cracked or intact. One cycle lasts

$$t_c=\int_0^{x_c}\frac{x}{k}\,dx=\frac{x_c^2}{2k}$$

and adds $x_c$ to $X$. The average rate over whole cycles is therefore

$$v_0=\frac{x_c}{t_c}=\frac{2k}{x_c}.$$

Each cycle is parabolic, but equal cycles add equal thickness in equal times, so the average is linear. The rate $v_0$ is twice the instantaneous rate $k/x_c$ at the end of a cycle. With the other convention $x^2=k_pt$, where $k_p=2k$, the same result reads $v_0=k_p/x_c$.

## Dimensional analysis

The dimensions are $[k]=\mathrm{L^2T^{-1}}$ and $[x_c]=\mathrm{L}$. If the average rate depends on these two quantities alone, it must have the form $v=Ck/x_c$ with a pure number $C$. The cycle integral fixes $C=2$.

Three further quantities extend the model:

- an interface rate constant $k_s$, a velocity that limits growth on bare metal;
- a residual fraction $f$, with $0\le f<1$, such that a protective thickness $fx_c$ survives each crack;
- an interval $\tau$ of hot time between cool-downs, if cracks can form during cool-downs alone.

The rate then obeys

$$\frac{v\,x_c}{k}=\Phi\!\left(\frac{k}{k_sx_c},\,f,\,\frac{k\tau}{x_c^2}\right).$$

The first argument compares interface and transport resistance. The third compares the cool-down interval with the parabolic cycle time.

## Interface reaction and residual protection

Let cracking again occur as soon as $x=x_c$. With interface and transport resistance in series,

$$\frac{dx}{dt}=\frac{k}{x+a},\qquad a=\frac{k}{k_s}.$$

A cycle runs from $fx_c$ to $x_c$ and adds $(1-f)x_c$ of new fluoride. Its duration is

$$\int_{fx_c}^{x_c}\frac{x+a}{k}\,dx=\frac{(1-f)x_c}{2k}\left[(1+f)x_c+2a\right],$$

so that

$$v=\frac{2k}{(1+f)x_c+2a},\qquad \frac1v=\frac1{k_s}+\frac{(1+f)x_c}{2k}.$$

Define the transport-limited rate $v_d=2k/[(1+f)x_c]$ and the ratio $q=v_d/k_s$. Then $v=k_sq/(1+q)$, with the expansions

$$v=v_d(1-q+\dots)\quad(q\ll1),\qquad v=k_s(1-1/q+\dots)\quad(q\gg1).$$

The table varies one parameter at a time, with the others fixed.

| Parameter | Small value | Large value | Crossover, $q=1$ |
|---|---|---|---|
| $k$ | $v_d(1-q)$, $v\propto k$ | $k_s(1-1/q)$ | $k=(1+f)k_sx_c/2$ |
| $x_c$ | $k_s(1-1/q)$ | $v_d(1-q)$, $v\propto1/x_c$ | $x_c=2a/(1+f)$ |
| $k_s$ | $k_s(1-1/q)$, $v\propto k_s$ | $v_d(1-q)$ | $k_s=v_d$ |

At each crossover the two leading terms are equal and $v$ is half of either. The divergence of $2k/x_c$ at $x_c\to0$ is thus replaced by the finite limit $k_s$.

The residual fraction enters differently. For small $f$,

$$v=\frac{2k}{x_c+2a}\left(1-\frac{x_c}{x_c+2a}f+\dots\right).$$

Near complete retention, with $\delta=1-f\ll1$,

$$v=\frac{k}{x_c+a}\left(1+\frac{x_c}{2(x_c+a)}\delta+\dots\right).$$

The second limit is the instantaneous growth rate at $x_c$. Over the whole range of $f$ the rate changes by less than a factor of 2, so $f$ produces no crossover between power laws.

## Short and long exposure

For a wall that starts bare, growth before the first crack follows

$$x(t)=\sqrt{a^2+2kt}-a.$$

Its two limits are

$$x=k_st\left(1-\frac{k_st}{2a}+\dots\right)\quad(2kt\ll a^2),$$

$$x=\sqrt{2kt}-a+\dots\quad(2kt\gg a^2).$$

The leading terms meet at $t_i=2k/k_s^2$.

For many cycles take $a=f=0$ and write $t=(N+u)t_c$ with integer $N$ and $0\le u<1$. Then

$$X=Nx_c+x_c\sqrt u=v_0t+x_c\left(\sqrt u-u\right).$$

The excess over the straight line is zero at each crack, has its maximum $x_c/4$ at $u=1/4$, and averages $x_c/6$ over a cycle. Hence

$$\frac Xt=v_0\left[1+\left(\sqrt u-u\right)\frac{t_c}{t}\right],$$

and the relative correction is at most $t_c/(4t)$. The uncracked parabola $\sqrt{2kt}$ and the line $v_0t$ cross at $t=t_c$. After a whole number of cycles, cracking has multiplied the fluoride formed by $\sqrt{t/t_c}$.

## Cracking at cool-downs

Now let thermal stress crack the layer at the first cool-down that finds $x\ge x_c$, with $f=0$. Time $t$ counts hot operation, and growth during the cold intervals is set to zero. The time needed to reach $x_c$ and the number of hot intervals per cycle are

$$t_c=\frac{x_c^2+2ax_c}{2k},\qquad n=\left\lceil\frac{t_c}{\tau}\right\rceil.$$

The layer cracks at thickness $x_n=\sqrt{a^2+2kn\tau}-a$, and the average rate is

$$v_\tau=\frac{x_n}{n\tau}.$$

**Frequent cool-downs.** For $a=0$,

$$\frac{v_\tau}{v_0}=\sqrt{\frac{t_c}{n\tau}}.$$

Since $t_c\le n\tau<t_c+\tau$, this ratio lies between $(1+\tau/t_c)^{-1/2}$ and 1. The central result is recovered for $\tau\ll t_c$, with a relative deficit below $\tau/(2t_c)$.

**Rare cool-downs.** For $\tau\ge t_c$ every cool-down cracks the layer, $n=1$, and

$$v_\tau=\sqrt{\frac{2k}{\tau}}-\frac a\tau+\dots\qquad(a^2\ll2k\tau).$$

The critical thickness has dropped out. The crossover $\tau=t_c$ corresponds to $x_c=x_1$, where $x_1=\sqrt{a^2+2k\tau}-a$ is the growth in one interval from bare metal.

**Dependence on $k$.** For $x_c<k_s\tau$, the condition $t_c=\tau$ gives

$$k_1=\frac{x_c^2}{2(\tau-x_c/k_s)}.$$

For $k\ge k_1$ the layer cracks at every cool-down. The square-root law $v_\tau\simeq\sqrt{2k/\tau}$ meets the interface limit $k_s$ at $k_2=k_s^2\tau/2$. For $k\ge k_1$ and $k\gg k_2$,

$$v_\tau=k_s\left(1-\frac{k_s^2\tau}{2k}+\dots\right).$$

## Dependence on the temperature drop

Let the fluoride be free of stress at the wall temperature, elastic during cooling, and thin compared with the wall. A drop $\Delta T$ then imposes the equal in-plane strains

$$\varepsilon=(\alpha_F-\alpha_{Ni})\Delta T,$$

which are tensile for $\alpha_F>\alpha_{Ni}$. With biaxial modulus $M=E/(1-\nu)$, both in-plane stresses equal $M\varepsilon$, and the stored energy per volume is $M\varepsilon^2$. The model layer cracks through when its stored energy per area reaches $w_c$; older cracked fluoride carries no stress. Thus

$$x_c=\frac{w_c}{M(\alpha_F-\alpha_{Ni})^2\Delta T^2}.$$

At fixed wall temperature, and therefore fixed $k$ and $k_s$, the transport-limited rate for frequent cool-downs is

$$v_0=\frac{2kM(\alpha_F-\alpha_{Ni})^2}{w_c}\Delta T^2.$$

The interface multiplies this by $1-2a/x_c+\dots$, so the leading relative correction also grows as $\Delta T^2$. Two values of $\Delta T$ separate the regimes:

- If $x_c$ exceeds the thickness that an intact layer reaches in the whole campaign, no crack forms. Equality defines $\Delta T_0$.
- If $x_c\le x_1$, every cool-down cracks the layer and the rate no longer depends on $\Delta T$. Equality defines $\Delta T_1$.

Between these values $v_\tau$ changes in steps, because $n$ is an integer.

## Numbers for a nickel reactor wall

The wall runs at 673 K for 72000 s each day and is then cooled to 293 K. The campaign has 300 such days. The expansion coefficient of nickel is 13.4 ppm/K at 293 K (compiled value, Kaye and Laby Online, NPL) and is held constant over the cool-down as a model premise.

The NiF$_2$ layer is a model layer with these assumed parameters: $\alpha_F=$ 18 ppm/K, $M=$ 120 GPa, $w_c=$ 0.4 J/m², $k=$ 1.5 nm²/s and $k_s=$ 0.05 nm/s. All results below belong to this model.

The drop of 380 K gives a strain of 0.175 percent and a critical thickness of 1090 nm. The interface length is $a=$ 30 nm. The layer reaches $x_c$ after 5.81 daily intervals, so it cracks at every cool-down number $n=$ 6 of a cycle, at a thickness of 1109 nm.

| Description | Growth per day (nm) |
|---|---|
| Central result, $2k/x_c$ | 198.0 |
| With interface reaction, $2k/(x_c+2a)$ | 187.7 |
| With interface reaction and daily cool-downs, $v_\tau$ | 184.8 |

The two corrections together lower the central result by 6.7 percent. The campaign contains a whole number of cycles and forms 55.4 µm of fluoride. An intact layer would reach 8.02 µm, so cracking multiplies the fluoride formed by 6.91.

The crossovers of the model wall are:

| Crossover | Value |
|---|---|
| Interface to parabolic growth, $t_i$ | 1200 s |
| Cracking at every cool-down, $x_c=x_1$ | 436 nm |
| Cracking at every cool-down, $k_1$ | 11.9 nm²/s |
| Square-root law to interface limit, $k_2$ | 90 nm²/s |
| No crack during the campaign, $\Delta T_0$ | 140 K |
| Crack at every cool-down, $\Delta T_1$ | 601 K |

The actual drop lies between $\Delta T_0$ and $\Delta T_1$, in the stepped regime. If the wall is kept above 533 K during the daily pause, the model layer stays intact for the whole campaign and its growth remains parabolic.